# Why DMRG cost is exponential in cylinder width but polynomial in length: a numerical check

```python
# Result under test: DMRG cost on a W x L cylinder (W periodic, L open, N = W L sites).
# H = -t sum(c+c + hc) + Delta sum (-1)^(x+y) n + V sum (n-1/2)(n-1/2), site j = x W + y.
# p_i: descending Schmidt weights, eps(M) = sum_{i>M} p_i, S_a: Renyi entropy (nats),
# M: MPS bond dimension, D: MPO bond dimension, d = 2, h: binary entropy, energies in t.
# Claims: S <= ln M for an MPS; ln M >= S_1 - h(eps) - eps n ln2 (n sites, smaller side);
# ln M >= S_a - a/(a-1) ln(1/(1-eps)) for a>1; eps <= exp((1-a)/a (S_a - ln M)) for a<1;
# max eps <= infidelity; successive SVD error <= sum eps; D = 3W+2 (2W+2 at V=0);
# product cost 2 M^3 d^2 D + 2 M^2 d^3 D^2; S_a ~ a_a W; S_a saturates in L if gapped,
# grows as (W-2)(1+1/a)/12 ln(L+1) at Delta = V = 0 for even W.
import numpy as np
from math import prod, log, exp, ceil
from itertools import combinations
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh
from scipy.linalg import eigh_tridiagonal
from scipy.special import xlogy
rng = np.random.default_rng(1)
t, Delta, V = 1.0, 1.0, 1.0
td = np.tensordot

def bonds(W, L):
    b = []
    for x in range(L):
        for y in range(W):
            b.append(tuple(sorted((x*W + y, x*W + (y + 1) % W))))
            if x + 1 < L:
                b.append((x*W + y, (x + 1)*W + y))
    return b
def stagger(W, L):
    return np.array([(-1.0)**(j//W + j % W) for j in range(W*L)])
def fock_h(W, L, dl, v):
    N = W*L; s = np.arange(2**N)
    occ = np.array([(s >> (N - 1 - j)) & 1 for j in range(N)])
    cum = np.cumsum(occ, axis=0)
    diag = dl*(stagger(W, L) @ occ)
    r, c, val = [], [], []
    for i, j in bonds(W, L):
        diag = diag + v*(occ[i] - 0.5)*(occ[j] - 0.5)
        m = occ[i] != occ[j]
        r.append(s[m]); c.append(s[m] ^ ((1 << (N - 1 - i)) | (1 << (N - 1 - j))))
        val.append(-t*(1.0 - 2.0*((cum[j - 1][m] - cum[i][m]) % 2)))
    r.append(s); c.append(s); val.append(diag)
    return coo_matrix((np.concatenate(val), (np.concatenate(r), np.concatenate(c))),
                      shape=(2**N, 2**N)).tocsr()
def ground(H, k):
    w, u = eigsh(H, k=k, which='SA', tol=1e-10, v0=rng.standard_normal(H.shape[0]))
    o = np.argsort(w)
    return w[o], u[:, o[0]]
def schmidt(psi, j):
    p = np.linalg.svd(psi.reshape(2**j, -1), compute_uv=False)**2
    return p/p.sum()
def renyi(p, a):
    return -xlogy(p, p).sum() if a == 1 else log((p**a).sum())/(1 - a)
def tail(p, M):
    return p[M:].sum()
def hbin(e):
    return -xlogy(e, e) - xlogy(1 - e, 1 - e)
def to_vector(A):
    v = np.ones((1, 1))
    for a in A:
        v = td(v, a, 1).reshape(-1, a.shape[2])
    return v.ravel()
def mpo(W, L, dl, v):
    N, D = W*L, 3*W + 2
    a = np.array([[0., 1.], [0., 0.]]); n = np.diag([0., 1.]); I = np.eye(2); Z = I - 2*n
    first, last, mid = [a.T, a, n - I/2], [-t*a, -t*a.T, v*(n - I/2)], [Z, Z, I]
    nb = np.zeros((N, N))
    for i, j in bonds(W, L):
        nb[i, j] += 1
    out = []
    for j in range(N):
        T = np.zeros((D, D, 2, 2)); T[0, 0] = I; T[-1, -1] = I
        T[0, -1] = dl*stagger(W, L)[j]*n
        for o in range(3):
            T[0, 1 + o*W] = first[o]
            for r in range(1, W + 1):
                if r < W:
                    T[o*W + r, o*W + r + 1] = mid[o]
                if j - r >= 0:
                    T[o*W + r, -1] = nb[j - r, j]*last[o]
        out.append(T)
    return out
def lanczos(mv, x, K=10):
    B, al, be = [x/np.linalg.norm(x)], [], []
    for i in range(K):
        w = mv(B[i]); al.append(np.vdot(B[i], w))
        for b in B + B:
            w = w - np.vdot(b, w)*b
        nw = np.linalg.norm(w)
        if i == K - 1 or nw < 1e-10:
            break
        be.append(nw); B.append(w/nw)
    y = np.linalg.eigh(np.diag(al) + np.diag(be, 1) + np.diag(be, -1))[1][:, 0]
    return sum(c*b for c, b in zip(y, B))
def dmrg(W, L, M, sweeps=5):
    O = mpo(W, L, Delta, V); N, D = W*L, 3*W + 2
    dim = [min(2**j, 2**(N - j), M) for j in range(N + 1)]
    A = [0.03*rng.standard_normal((dim[j], 2, dim[j + 1])) for j in range(N)]
    for j in range(N):   # start: charge-ordered product state plus noise
        A[j][0, int(stagger(W, L)[j] < 0), 0] += 1.0
    El, Er = [None]*(N + 1), [None]*(N + 1)
    El[0] = np.zeros((1, D, 1)); El[0][0, 0, 0] = 1
    Er[N] = np.zeros((1, D, 1)); Er[N][0, -1, 0] = 1
    def grow_r(j):
        T = td(td(A[j], Er[j + 1], (2, 2)), O[j], ([1, 3], [3, 1]))
        Er[j] = td(A[j], T, ([1, 2], [3, 1])).transpose(0, 2, 1)
    def grow_l(j):
        T = td(td(El[j], A[j], (2, 0)), O[j], ([1, 2], [0, 3]))
        El[j + 1] = td(A[j], T, ([0, 1], [0, 3])).transpose(0, 2, 1)
    for j in range(N - 1, 0, -1):
        Q, R = np.linalg.qr(A[j].reshape(dim[j], -1).T)
        A[j] = Q.T.reshape(-1, 2, dim[j + 1]); A[j - 1] = td(A[j - 1], R.T/np.linalg.norm(R), 1)
        grow_r(j)
    order = [(j, True) for j in range(N - 1)] + [(j, False) for j in range(N - 2, -1, -1)]
    for j, right in order*sweeps:
        def mv(x):
            T = td(td(El[j], x, (2, 0)), O[j], ([1, 2], [0, 3]))
            return td(td(T, O[j + 1], ([3, 1], [0, 3])), Er[j + 2], ([1, 3], [2, 1]))
        th = lanczos(mv, td(A[j], A[j + 1], 1))
        U, s, Vt = np.linalg.svd(th.reshape(2*th.shape[0], -1), full_matrices=False)
        U, s, Vt = U[:, :M], s[:M]/np.linalg.norm(s[:M]), Vt[:M]
        if right:
            Vt = s[:, None]*Vt
        else:
            U = U*s
        A[j] = U.reshape(th.shape[0], 2, -1); A[j + 1] = Vt.reshape(-1, 2, th.shape[3])
        grow_l(j) if right else grow_r(j + 1)
    return to_vector(A)
def compress(psi, N, M):
    A, rem = [], psi.reshape(1, -1)
    for j in range(N - 1):
        U, s, Vt = np.linalg.svd(rem.reshape(2*rem.shape[0], -1), full_matrices=False)
        A.append(U[:, :M].reshape(rem.shape[0], 2, -1)); rem = s[:M, None]*Vt[:M]
    return to_vector(A + [rem.reshape(-1, 2, 1)])
def corr(e, u):
    return u[:, e < 0] @ u[:, e < 0].T
def corr_lattice(W, L, dl):
    h = np.diag(dl*stagger(W, L))
    for i, j in bonds(W, L):
        h[i, j] -= t; h[j, i] -= t
    return corr(*np.linalg.eigh(h))
def modes(C, j):
    return np.clip(np.linalg.eigvalsh(C[:j, :j]), 0, 1)
def renyi_modes(nu, a):
    return hbin(nu).sum() if a == 1 else np.log(nu**a + (1 - nu)**a).sum()/(1 - a)
def ladder_modes(W, L, dl):
    out = []
    for m in range(W//2):
        e = -2*t*np.cos(2*np.pi*m/W)
        h = np.kron(np.eye(L), np.diag([e, -e])) - t*(np.eye(2*L, k=2) + np.eye(2*L, k=-2))
        h += dl*np.kron(np.diag((-1.0)**np.arange(L)), np.array([[0., 1.], [1., 0.]]))
        out.append(modes(corr(*np.linalg.eigh(h)), L))
    return np.concatenate(out)
cache = {}
def chain_modes(W, L):
    out = []
    for m in range(W):
        e = round(-2*t*np.cos(2*np.pi*m/W), 12)
        if (e, L) not in cache:
            cache[e, L] = modes(corr(*eigh_tridiagonal(np.full(L, e), np.full(L - 1, -t))), L//2)
        out.append(cache[e, L])
    return np.concatenate(out)
def m_needed(nu, eps):
    # all product weights above a threshold are listed exactly; threshold lowered until enough
    lam = np.sort(np.minimum(nu, 1 - nu))[::-1]; p0 = np.prod(1 - lam); tau = eps
    while True:
        p = np.array([p0])
        for r in lam/(1 - lam):
            if p0*r < tau:
                break
            new = p*r; p = np.concatenate([p, new[new >= tau]])
        if 1 - p.sum() <= eps:
            return int(np.argmax(1 - np.cumsum(np.sort(p)[::-1]) <= eps)) + 1
        tau /= 4
def sandwich(nu, eps):
    M = m_needed(nu, eps)
    lo1 = renyi_modes(nu, 1) - hbin(eps) - eps*len(nu)*log(2)
    lo2 = renyi_modes(nu, 2) + 2*log(1 - eps); hi = ceil(exp(renyi_modes(nu, 0.5))/eps)
    assert log(M) >= lo1 and log(M) >= lo2 and M <= hi
    return M, lo1, log(hi)
def product_cost(M, D, d=2):
    return 2*M**3*d*d*D + 2*M*M*d**3*D*D
def cheapest(ts, size):
    if len(ts) == 1:
        return 0
    return min(prod(size[c] for c in ts[i] | ts[j]) + cheapest(
        [x for k, x in enumerate(ts) if k not in (i, j)] + [ts[i] ^ ts[j]], size)
        for i, j in combinations(range(len(ts)), 2))

print(f"inputs: t = {t}, Delta = {Delta} t, V = {V} t or 0; entropies in nats")
# random MPS: rank and entropy of the reduced density matrix
dm = [1] + [5]*11 + [1]
v = to_vector([rng.standard_normal((dm[j], 2, dm[j + 1])) for j in range(12)]).reshape(64, 64)
pr = np.clip(np.linalg.eigvalsh(v @ v.T), 0, None); pr /= pr.sum()
assert (pr > 1e-12).sum() == 5 and renyi(pr, 1) <= log(5)
print(f"random MPS N=12 M=5: rank {(pr > 1e-12).sum()}, S = {renyi(pr, 1):.4f}, ln M = {log(5):.4f}")
# small S, large M
K = 2**20; pc = np.concatenate([[0.99], np.full(K, 0.01/K)])
Mc = int(np.argmax(1 - np.cumsum(pc) <= 1e-3)) + 1
assert renyi(pc, 1) < 0.25 and 8e5 < Mc <= ceil(exp(renyi(pc, 0.5))/1e-3)
print(f"flat tail 0.01, K={K}: S = {renyi(pc, 1):.4f}, S_1/2 = {renyi(pc, .5):.4f}, M(1e-3) = {Mc}")
# MPO dimension from the operator Schmidt rank
for W, L in ((2, 4), (3, 3), (4, 2)):
    rk = []
    for vv in (V, 0.0):
        Hd = fock_h(W, L, Delta, vv).toarray(); N = W*L
        rk.append(max(int(np.linalg.matrix_rank(
            Hd.reshape(2**j, 2**(N - j), 2**j, 2**(N - j)).transpose(0, 2, 1, 3).reshape(4**j, -1),
            tol=1e-9)) for j in range(1, N)))
    assert rk == [3*W + 2, 2*W + 2]
    print(f"W={W} L={L}: largest operator rank of H: {rk[0]} (V=t), {rk[1]} (V=0)")
T = np.zeros((1, 1, 11)); T[0, 0, 0] = 1
for o in mpo(3, 3, Delta, V):
    T = td(T, o, (2, 0)).transpose(0, 3, 1, 4, 2).reshape(2*T.shape[0], 2*T.shape[0], 11)
assert np.abs(T[:, :, -1] - fock_h(3, 3, Delta, V).toarray()).max() < 1e-12
# cheapest pairwise contraction order
net = [frozenset(s) for s in ("bwk", "kxyq", "wvsx", "vury", "cuq")]
for M, D in ((64, 14), (1000, 14), (5000, 22)):
    size = dict(b=M, k=M, q=M, c=M, w=D, v=D, u=D, x=2, y=2, s=2, r=2)
    assert cheapest(net, size) == product_cost(M, D)
print(f"cheapest product, M={M} D={D}: {cheapest(net, size):.4e} multiply-adds")
# many-body spectrum against one-body correlation matrix, V = 0
psi = ground(fock_h(4, 3, Delta, 0.0), 1)[1]; nu = modes(corr_lattice(4, 3, Delta), 6)
pp = np.ones(1)
for x in nu:
    pp = np.concatenate([pp*x, pp*(1 - x)])
pe = schmidt(psi, 6); dev = np.abs(np.sort(pp)[::-1] - pe).max()
assert dev < 1e-8 and m_needed(nu, 1e-3) == min(M for M in range(1, 65) if tail(pe, M) <= 1e-3)
print(f"4x3 V=0 cut 6: S ED = {renyi(pe, 1):.6f}, S modes = {renyi_modes(nu, 1):.6f}")
# interacting 4x4
H = fock_h(4, 4, Delta, V); w, psi = ground(H, 2); E0, gap = w[0], w[1] - w[0]
P = [schmidt(psi, j) for j in range(1, 16)]; p8 = P[7]
print(f"4x4 V=t: E0 = {E0:.6f} t, gap = {gap:.4f} t")
print(f"4x4 cut 8: S_2 = {renyi(p8, 2):.4f}, S = {renyi(p8, 1):.4f}, S_1/2 = {renyi(p8, .5):.4f}")
for M in range(1, 120):
    e = tail(p8, M)
    grp = hbin(e) + (1 - e)*renyi(p8[:M]/(1 - e), 1) + e*renyi(p8[M:]/e, 1)
    assert abs(grp - renyi(p8, 1)) < 1e-10
    assert log(M) >= renyi(p8, 1) - hbin(e) - e*8*log(2) - 1e-12
    for a in (1.5, 2, 3):
        assert log(M) >= renyi(p8, a) + a/(a - 1)*log(1 - e) - 1e-12
    for a in (0.3, 0.5, 0.7):
        assert e <= exp((1 - a)/a*(renyi(p8, a) - log(M)))
prev = np.inf
for M in (8, 16, 32):
    eps = [tail(p, M) for p in P]
    c = compress(psi, 16, M); err2 = ((psi - c)**2).sum(); c /= np.linalg.norm(c)
    assert max(eps) - 1e-12 <= err2 <= sum(eps) + 1e-12
    phi = dmrg(4, 4, M); phi /= np.linalg.norm(phi)
    dE, dEc, eta = phi @ (H @ phi) - E0, c @ (H @ c) - E0, 1 - (phi @ psi)**2
    Smax = max(renyi(schmidt(phi, j), 1) for j in range(1, 16))
    assert Smax <= log(M) and eta >= max(eps) - 1e-10 and dE >= gap*eta - 1e-8
    assert dE < prev and dE < 1.5*dEc   # DMRG comparable to compressing the ED state
    prev = dE
    print(f"M={M}: max eps {max(eps):.3e}, sum eps {sum(eps):.3e}, SVD err {err2:.3e}, SVD dE {dEc:.3e} t")
    print(f"  DMRG: infidelity {eta:.3e}, dE {dE:.3e} t, max S {Smax:.4f}, ln M {log(M):.4f}")
S2c = {W: renyi(schmidt(ground(fock_h(W, 2, Delta, V), 1)[1], W), 1) for W in (4, 6, 8)}
assert S2c[4] < S2c[6] < S2c[8] and abs(S2c[8]/8/(S2c[6]/6) - 1) < 0.10
for W in S2c:
    print(f"two columns V=t W={W}: S = {S2c[W]:.4f}, S/W = {S2c[W]/W:.4f}")
# width scan, V = 0
L, eps = 24, 1e-4
ainf = {a: renyi_modes(ladder_modes(48, L, Delta), a)/48 for a in (2, 1, 0.5)}
print(f"V=0 L={L} eps={eps}: a_2 = {ainf[2]:.4f}, a_1 = {ainf[1]:.4f}, a_1/2 = {ainf[.5]:.4f} per site (W=48)")
for a in ainf:
    assert abs(renyi_modes(ladder_modes(12, L, Delta), a)/12/ainf[a] - 1) < 0.03
last = None
for W in (4, 6, 8, 10):
    C = corr_lattice(W, L, Delta); nu = modes(C, W*L//2)
    for a in ainf:   # sqrt of eigenvalue round-off limits the a = 1/2 case
        assert abs(renyi_modes(nu, a) - renyi_modes(ladder_modes(W, L, Delta), a)) < 1e-4
    M0, lo, hi = sandwich(nu, eps)
    Mx = max(sandwich(modes(C, W*L//2 - m), eps)[0] for m in range(W//2 + 1))
    cost = 2*(W*L - 1)*product_cost(Mx, 2*W + 2)
    print(f"W={W}: S_2 {renyi_modes(nu, 2):.4f} S {renyi_modes(nu, 1):.4f} S_1/2 {renyi_modes(nu, .5):.4f};"
          f" {lo:.3f} <= lnM {log(M0):.3f} <= {hi:.3f}")
    print(f"  M straight {M0}, M central max {Mx}, D {2*W + 2}, sweep {cost:.3e} mult-adds/vector")
    if last:
        assert log(M0/last[0]) > 2*ainf[2] and log(Mx/last[1]) > 2*ainf[2]
        print(f"  ratios to W-2: M straight {M0/last[0]:.2f}, M max {Mx/last[1]:.2f}, cost {cost/last[2]:.1f}")
    last = (M0, Mx, cost)
print(f"asymptotic factors per W->W+2: exp(2a_1) = {exp(2*ainf[1]):.3f}, exp(6a_1) = {exp(6*ainf[1]):.3f}")
# length scan, gapped, W = 4
sat = []
for L in (8, 16, 32, 64):
    C = corr_lattice(4, L, Delta); ns = [modes(C, j) for j in range(1, 2*L + 1)]
    sat.append([max(renyi_modes(n, a) for n in ns) for a in (1, 0.5)])
    print(f"gapped W=4 L={L}: max over cuts S = {sat[-1][0]:.5f}, S_1/2 = {sat[-1][1]:.5f}")
assert abs(sat[3][0] - sat[2][0]) < 1e-4 and abs(sat[3][1] - sat[2][1]) < 5e-3
delta, last = 1e-3, None
for L in (8, 32, 128):
    N = 4*L; C = corr_lattice(4, L, Delta); e = delta/(N - 1)
    cuts = set(range(1, 17)) | set(range(N//2 - 4, N//2 + 1))   # edge columns and centre only; at L = 128 a cut between them needs M = 83
    Mx = max(sandwich(modes(C, j), e)[0] for j in cuts); cost = 2*(N - 1)*product_cost(Mx, 10)
    print(f"delta={delta} L={L}: eps {e:.3e}, M {Mx}, sweep {cost:.3e} mult-adds/vector")
    if last:
        assert 0 <= log(Mx/last[0])/log(4) < 1
        print(f"  local exponents in L: M {log(Mx/last[0])/log(4):.3f}, cost {log(cost/last[1])/log(4):.3f}")
    last = (Mx, cost)
# critical case Delta = 0
assert abs(renyi_modes(chain_modes(8, 16), 1) - renyi_modes(modes(corr_lattice(8, 16, 0.0), 64), 1)) < 1e-9
for W in (4, 8):
    for a in (1, 0.5):
        s1, s2 = renyi_modes(chain_modes(W, 128), a), renyi_modes(chain_modes(W, 512), a)
        slope, pred = (s2 - s1)/log(513/129), (W - 2)*(1 + 1/a)/12
        assert abs(slope/pred - 1) < 0.07   # finite-size terms shift these slopes by up to about 2%
        print(f"Delta=0 W={W} a={a}: S(128) {s1:.4f}, S(512) {s2:.4f}, slope {slope:.4f}, predicted {pred:.4f}")
Ms = [sandwich(chain_modes(4, L), eps)[0] for L in (32, 128, 512)]
assert Ms[0] < Ms[1] < Ms[2]
print(f"Delta=0 W=4 eps={eps} straight cut: M(32,128,512) = {Ms}")
print(f"  local exponents of M in L: {log(Ms[1]/Ms[0])/log(4):.3f}, {log(Ms[2]/Ms[1])/log(4):.3f}")
print("every check passed")
```

Output:

```
inputs: t = 1.0, Delta = 1.0 t, V = 1.0 t or 0; entropies in nats
random MPS N=12 M=5: rank 5, S = 0.8026, ln M = 1.6094
flat tail 0.01, K=1048576: S = 0.1946, S_1/2 = 9.2771, M(1e-3) = 943720
W=2 L=4: largest operator rank of H: 8 (V=t), 6 (V=0)
W=3 L=3: largest operator rank of H: 11 (V=t), 8 (V=0)
W=4 L=2: largest operator rank of H: 14 (V=t), 10 (V=0)
cheapest product, M=5000 D=22: 2.2194e+13 multiply-adds
4x3 V=0 cut 6: S ED = 1.078669, S modes = 1.078669
4x4 V=t: E0 = -19.941829 t, gap = 2.3372 t
4x4 cut 8: S_2 = 0.2074, S = 0.4808, S_1/2 = 1.1741
M=8: max eps 2.592e-03, sum eps 1.769e-02, SVD err 1.159e-02, SVD dE 1.121e-01 t
  DMRG: infidelity 1.195e-02, dE 8.919e-02 t, max S 0.5839, ln M 2.0794
M=16: max eps 1.936e-04, sum eps 9.928e-04, SVD err 6.545e-04, SVD dE 7.399e-03 t
  DMRG: infidelity 6.873e-04, dE 5.774e-03 t, max S 0.6377, ln M 2.7726
M=32: max eps 1.186e-05, sum eps 3.858e-05, SVD err 3.076e-05, SVD dE 4.074e-04 t
  DMRG: infidelity 3.061e-05, dE 3.610e-04 t, max S 0.6449, ln M 3.4657
two columns V=t W=4: S = 0.6278, S/W = 0.1570
two columns V=t W=6: S = 0.8386, S/W = 0.1398
two columns V=t W=8: S = 1.1329, S/W = 0.1416
V=0 L=24 eps=0.0001: a_2 = 0.1169, a_1 = 0.2207, a_1/2 = 0.4108 per site (W=48)
W=4: S_2 0.4784 S 0.8843 S_1/2 1.6399; 0.880 <= lnM 3.258 <= 10.850
  M straight 26, M central max 33, D 10, sweep 8.773e+08 mult-adds/vector
W=6: S_2 0.7076 S 1.3332 S_1/2 2.4726; 1.327 <= lnM 4.575 <= 11.683
  M straight 97, M central max 125, D 14, sweep 7.658e+10 mult-adds/vector
  ratios to W-2: M straight 3.73, M max 3.79, cost 87.3
W=8: S_2 0.9347 S 1.7667 S_1/2 3.2878; 1.759 <= lnM 5.762 <= 12.498
  M straight 318, M central max 409, D 18, sweep 4.095e+12 mult-adds/vector
  ratios to W-2: M straight 3.28, M max 3.27, cost 53.5
W=10: S_2 1.1682 S 2.2068 S_1/2 4.1082; 2.198 <= lnM 6.900 <= 13.319
  M straight 992, M central max 1253, D 22, sweep 1.713e+14 mult-adds/vector
  ratios to W-2: M straight 3.12, M max 3.06, cost 41.8
asymptotic factors per W->W+2: exp(2a_1) = 1.555, exp(6a_1) = 3.760
gapped W=4 L=8: max over cuts S = 1.09259, S_1/2 = 1.82416
gapped W=4 L=16: max over cuts S = 1.09250, S_1/2 = 1.82438
gapped W=4 L=32: max over cuts S = 1.09250, S_1/2 = 1.82438
gapped W=4 L=64: max over cuts S = 1.09250, S_1/2 = 1.82438
delta=0.001 L=8: eps 3.226e-05, M 43, sweep 5.778e+08 mult-adds/vector
delta=0.001 L=32: eps 7.874e-06, M 60, sweep 5.852e+09 mult-adds/vector
  local exponents in L: M 0.240, cost 1.670
delta=0.001 L=128: eps 1.957e-06, M 82, sweep 5.607e+10 mult-adds/vector
  local exponents in L: M 0.225, cost 1.630
Delta=0 W=4 a=1: S(128) 2.1833, S(512) 2.6526, slope 0.3399, predicted 0.3333
Delta=0 W=4 a=0.5: S(128) 3.1500, S(512) 3.8403, slope 0.5001, predicted 0.5000
Delta=0 W=8 a=1: S(128) 6.3130, S(512) 7.7252, slope 1.0229, predicted 1.0000
Delta=0 W=8 a=0.5: S(128) 9.1091, S(512) 11.1757, slope 1.4971, predicted 1.5000
Delta=0 W=4 eps=0.0001 straight cut: M(32,128,512) = [64, 176, 466]
  local exponents of M in L: 0.730, 0.702
every check passed
```
